# Barycentric coordinates and the map between mole and mass Gibbs triangles

## Premises and notation

A system has three components A, B, C. One formula unit of component $i$ has the mass $M_i>0$; for an element the formula unit is one atom. Replacing each $M_i$ by the molar mass multiplies all three by the same constant, which cancels in every formula for fractions below.

The mole fractions $x_i$ and the mass fractions $w_i$ are non-negative and sum to 1. With the mean mass per formula unit

$$M(x)=M_Ax_A+M_Bx_B+M_Cx_C, \tag{1}$$

they are related by

$$w_i=\frac{M_i x_i}{M(x)}, \tag{2}$$

because $M_ix_i$ is the mass of component $i$ per formula unit of mixture and $M(x)$ is the total mass per formula unit.

The Gibbs triangle $T$ is equilateral, with corners $V_A,V_B,V_C$, side $a$ and height $h=\sqrt3\,a/2$. A composition is plotted at the point

$$P=x_AV_A+x_BV_B+x_CV_C. \tag{3}$$

The mass triangle is the same figure with $w_i$ in place of $x_i$. For points of the plane outside $T$, formula (3) is used with coordinates that still sum to 1 but may be negative. A line is said to cross $T$ if it has more than one point in common with $T$; the common part is its chord.

A sample may consist of several homogeneous phases. Every formula unit is assigned to one phase, so that amounts and masses of the phases add up to those of the sample. The mole fraction of phase $\varphi$, written $f_\varphi$, is its share of all formula units; its mass fraction $g_\varphi$ is its share of the total mass.

## Statements

**S1. Distances.** Every point of the plane has one set of coordinates in (3). For a point of $T$, the distance to the side opposite corner $i$ is $d_i=h\,x_i$, and therefore $d_A+d_B+d_C=h$.

**S2. Lines through a corner.** Let $0\le s\le1$. The segment from corner C to the point $(s,1-s,0)$ on side AB consists of the compositions with

$$(1-s)\,x_A=s\,x_B. \tag{4}$$

For $s<1$ the ratio $x_A/x_B=s/(1-s)$ is thus constant on the segment, apart from corner C, where the ratio is undefined. In the mass triangle the corresponding ratio is $w_A/w_B=(M_A/M_B)(x_A/x_B)$, again a constant.

**S3. Projective map.** The map (2) carries $T$ one-to-one onto $T$, with the inverse

$$x_i=\frac{w_i/M_i}{w_A/M_A+w_B/M_B+w_C/M_C}. \tag{5}$$

It carries the chord of the line $\sum_i\ell_ix_i=0$ onto the chord of the line $\sum_i(\ell_i/M_i)w_i=0$.

**S4. Lever rule.** If a sample of overall composition $\bar x$ consists of phases with compositions $x^\varphi$, then

$$g_\varphi=f_\varphi\,\frac{M(x^\varphi)}{M(\bar x)}. \tag{6}$$

A tie line is carried onto the straight segment between the images of its ends, and a tie triangle onto the triangle between the images of its corners.

**S5. Parallel lines.** Let $D=(D_A,D_B,D_C)\neq0$, with $D_A+D_B+D_C=0$, be the common direction of a family of parallel lines that cross $T$, and let $\mu=\sum_iM_iD_i$. If $\mu=0$, the image lines are parallel to one another. If $\mu\ne0$, they all pass through the point outside $T$ with coordinates

$$q_i=\frac{M_iD_i}{\mu}, \tag{7}$$

and no two of them are parallel. In particular, the lines of constant $x_C$ stay parallel to side AB if and only if $M_A=M_B$.

## Proofs

### Proof of S1

The vectors $V_A-V_C$ and $V_B-V_C$ are linearly independent. Hence every point $P$ of the plane can be written as $P=V_C+x_A(V_A-V_C)+x_B(V_B-V_C)$, which is (3) with $x_C=1-x_A-x_B$.

Let $\delta_C(P)$ be the signed distance of $P$ from the line AB, counted positive on the side of C. In Cartesian coordinates it is a linear function plus a constant. For coefficients that sum to 1 such a function satisfies

$$\delta_C(P)=x_A\delta_C(V_A)+x_B\delta_C(V_B)+x_C\delta_C(V_C).$$

The first two corners lie on the line AB, and the third is at the height $h$. Therefore $\delta_C(P)=h\,x_C$. The same argument for the other two sides gives $\delta_A=h\,x_A$ and $\delta_B=h\,x_B$.

The position of $P$ thus fixes all three coordinates, which proves uniqueness. In $T$ the coordinates are non-negative, so the signed distances are the distances $d_i$. Their sum is $h(x_A+x_B+x_C)=h$. ∎

### Proof of S2

The points of the segment are, for $0\le t\le1$,

$$(1-t)\,(0,0,1)+t\,(s,1-s,0)=\bigl(ts,\;t(1-s),\;1-t\bigr).$$

They satisfy (4). Conversely, let a composition satisfy (4), and put $t=x_A+x_B$. Adding $s\,x_A$ to both sides of (4) gives $x_A=s(x_A+x_B)=ts$. It follows that $x_B=t-ts=t(1-s)$ and $x_C=1-t$, so the composition lies on the segment.

Dividing (2) for $i=A$ by (2) for $i=B$ cancels $M(x)$ and leaves $w_A/w_B=(M_Ax_A)/(M_Bx_B)$. ∎

Adding pure C to a mixture leaves the amounts of A and B unchanged. By S2, the composition then moves along the segment towards corner C, in both triangles.

### Proof of S3

**Inverse.** On $T$ the mean mass $M(x)$ is positive, since the $x_i$ are non-negative and not all zero. The $w_i$ from (2) are non-negative and sum to 1, so the image lies in $T$. Equation (2) gives $w_i/M_i=x_i/M(x)$. Summation over $i$ yields

$$\sum_j\frac{w_j}{M_j}=\frac1{M(x)}, \tag{8}$$

and the quotient of the last two relations is (5). Hence $w$ determines $x$.

Conversely, take any $w$ in $T$ and define $x$ by (5), with the denominator denoted by $S$. Then $x$ lies in $T$, and $M(x)=\sum_iw_i/S=1/S$. Consequently $M_ix_i/M(x)=w_i$, so every $w$ in $T$ is reached.

**Lines.** A line in the plane is the zero set of a non-constant function $F$ that is linear plus a constant. By the property used for S1, $F(P)=\sum_i\ell_ix_i$ with $\ell_i=F(V_i)$, and $F$ is non-constant precisely when the $\ell_i$ are not all equal. From (2),

$$\sum_i\frac{\ell_i}{M_i}\,w_i=\frac1{M(x)}\sum_i\ell_ix_i. \tag{9}$$

Since $M(x)>0$ on $T$, one side vanishes if and only if the other does. The image of the chord is therefore the set of all points of $T$ with $\sum_i(\ell_i/M_i)w_i=0$.

It remains to show that this equation describes a line. Suppose all $\ell_i/M_i$ had the same value $k$. The left side of (9) would then be $k$ at every point, because the $w_i$ sum to 1. It vanishes on the image of the chord, so $k=0$ and all $\ell_i=0$, which contradicts the choice of $F$. ∎

The map is called projective because it applies an invertible linear map, $x_i\mapsto M_ix_i$, and then divides by the sum of the coordinates.

### Proof of S4

Let the sample contain $N$ formula units. Phase $\varphi$ contains $f_\varphi N$ of them and has the mass $f_\varphi N\,M(x^\varphi)$. Conservation of each component requires

$$\bar x_i=\sum_\varphi f_\varphi x_i^\varphi. \tag{10}$$

Because $M(x)$ is linear in $x$, the total mass is $N\sum_\varphi f_\varphi M(x^\varphi)=N\,M(\bar x)$. The ratio of phase mass to total mass is (6).

The overall mass fractions follow by inserting (10) into (2), and then $M_ix_i^\varphi=M(x^\varphi)w_i^\varphi$:

$$\bar w_i=\frac{M_i\bar x_i}{M(\bar x)}=\sum_\varphi\frac{f_\varphi M(x^\varphi)}{M(\bar x)}\,w_i^\varphi=\sum_\varphi g_\varphi w_i^\varphi. \tag{11}$$

Thus the mass triangle has a lever rule of the same form as (10), with $g_\varphi$ in place of $f_\varphi$.

**Tie lines.** For two phases $\alpha$ and $\beta$ of different composition, write $f=f_\beta$ and $g=g_\beta$. Then

$$g=\frac{f\,M(x^\beta)}{(1-f)\,M(x^\alpha)+f\,M(x^\beta)},\qquad \frac{dg}{df}=\frac{M(x^\alpha)\,M(x^\beta)}{M(\bar x)^2}>0. \tag{12}$$

As $f$ runs from 0 to 1, $g$ increases continuously from 0 to 1. By (11) the image point runs without reversal along the whole straight segment from $w^\alpha$ to $w^\beta$.

In the mole triangle, (10) gives $\bar P-P^\alpha=f\,(P^\beta-P^\alpha)$. Hence $f$ is the distance from the $\alpha$ end to the alloy point, divided by the length of the tie line. Equation (11) gives the same reading for $g$ in the mass triangle. The two readings differ by

$$g-f=f(1-f)\,\frac{M(x^\beta)-M(x^\alpha)}{M(\bar x)}, \tag{13}$$

which follows from (6) and $M(x^\beta)-M(\bar x)=(1-f)\,[M(x^\beta)-M(x^\alpha)]$. For $0<f<1$ the fractions agree if and only if the two phases have equal mean masses.

**Tie triangles.** For three phases whose compositions are not collinear, (11) places every image point in the triangle with corners $w^\varphi$. These corners are not collinear either: by S3 applied to the inverse map (5), which has the form (2) with $1/M_i$ in place of $M_i$, a common line of the $w^\varphi$ would imply a common line of the $x^\varphi$. Every point of the image triangle is reached, since for any non-negative $g_\varphi$ with sum 1 the choice

$$f_\varphi=\frac{g_\varphi/M(x^\varphi)}{\sum_\psi g_\psi/M(x^\psi)}$$

is non-negative, sums to 1 and returns $g_\varphi$ when inserted in (6). ∎

### Proof of S5

Take a line of the family and a point $p$ on its chord. The other points of the chord are $x=p+tD$, with $M(x)=M(p)+t\mu$. Formula (2) gives

$$w_i(x)=\frac{M_ip_i+t\,M_iD_i}{M(p)+t\mu}. \tag{14}$$

**Case $\mu=0$.** Here $w_i(x)=w_i(p)+t\,M_iD_i/M(p)$. The image line has the direction $(M_AD_A,M_BD_B,M_CD_C)$, which does not depend on $p$. All image lines are therefore parallel.

**Case $\mu\neq0$.** Insert $M_ip_i=M(p)\,w_i(p)$ and $M_iD_i=\mu q_i$ in (14):

$$w_i(x)=\frac{M(p)\,w_i(p)+t\mu\,q_i}{M(p)+t\mu}. \tag{15}$$

The coordinates $q_i$ sum to 1, so $q$ is a point of the plane. Since $D\ne0$ has the coordinate sum zero, it has entries of both signs. The positive factors $M_i$ preserve these signs, and division by $\mu$ preserves or exchanges them. Hence $q$ has a negative coordinate and lies outside $T$, so it differs from $w(p)$.

The two weights in (15) sum to 1. Every $w(x)$ thus lies on the line through $w(p)$ and $q$, which is the image line. Two different lines of the family have disjoint chords. Their images are disjoint because the map is one-to-one, and by S3 they are the full chords of the image lines. The image lines are therefore different. As they share the point $q$, they are not parallel.

**Lines of constant $x_C$.** Their direction is $D=(1,-1,0)$, so $\mu=M_A-M_B$. If $M_A=M_B$, the image direction is proportional to $(1,-1,0)$, and the lines stay parallel to AB. If $M_A\neq M_B$, the common point is

$$q=\left(\frac{M_A}{M_A-M_B},\;\frac{-M_B}{M_A-M_B},\;0\right). \tag{16}$$

Side AB itself is the member $x_C=0$ of the family, and the map carries it onto itself. No other member can then have an image parallel to AB. ∎

The tilt can be read from the ends of a chord. For $x_C=\kappa$ with $0<\kappa<1$, the ends are $(1-\kappa,0,\kappa)$ and $(0,1-\kappa,\kappa)$. Their mass fractions of C are

$$w_C^{(AC)}=\frac{\kappa M_C}{(1-\kappa)M_A+\kappa M_C},\qquad w_C^{(BC)}=\frac{\kappa M_C}{(1-\kappa)M_B+\kappa M_C}. \tag{17}$$

The end on the side with the lighter partner has the larger mass fraction of C.

## Illustration: a Pb–Sn–Bi solder

Let A = Pb, B = Sn and C = Bi, with the atomic masses 207.2 amu, 118.71 amu and 208.98 amu. A solder preform for a chip package has the mass 10 mg and the overall atom fractions given in the table. It is treated as a model alloy of two phases $\alpha$ and $\beta$ with assumed compositions, also listed there. The mass fractions follow from (2).

| | $x_{Pb}$ | $x_{Sn}$ | $x_{Bi}$ | $M(x)$ in amu | $w_{Pb}$ | $w_{Sn}$ | $w_{Bi}$ |
|---|---|---|---|---|---|---|---|
| $\alpha$ | 0.70 | 0.20 | 0.10 | 189.7 | 0.765 | 0.125 | 0.110 |
| $\beta$ | 0.10 | 0.75 | 0.15 | 141.1 | 0.147 | 0.631 | 0.222 |
| alloy | 0.46 | 0.42 | 0.12 | 170.2 | 0.560 | 0.293 | 0.147 |

**Lever fractions.** In the mole triangle the tin coordinate gives

$$f=\frac{\bar x_{Sn}-x_{Sn}^\alpha}{x_{Sn}^\beta-x_{Sn}^\alpha}=0.400.$$

The lead and bismuth coordinates give the same value, so the alloy point lies on the tie line. Equation (6) then gives the mass fraction of $\beta$:

$$g=f\,\frac{M(x^\beta)}{M(\bar x)}=0.332.$$

The model preform contains 3.32 mg of $\beta$. Using $f$ as if it were a mass fraction would give 4.00 mg. The true mass is smaller because $\beta$ has the smaller mean atomic mass, in agreement with the sign of (13).

**Tilt of a line of constant bismuth content.** Take the line $x_{Bi}=0.20$, which is parallel to the Pb–Sn side in the mole triangle. By (17), its image starts at $w_{Bi}=0.201$ on the Pb–Bi side and ends at $w_{Bi}=0.306$ on the Sn–Bi side. It is straight but no longer parallel to the Pb–Sn side. By (16), its extension meets the extended Pb–Sn side at $w_{Pb}=2.34$, $w_{Sn}=-1.34$, outside the triangle.